# Minority-carrier injection ratio of a Schottky diode with a short epilayer

## Problem (20 marks)

A gold contact on n-type silicon has donor density $N_D=$ 10¹⁵ cm⁻³ and barrier height $\phi_B=$ 0.8 eV, at $T=$ 300 K. Between the edge of the depletion region and an ohmic back contact lies a quasi-neutral layer of length $L$. The injection ratio is defined as $\gamma=J_p/J_n$, with hole current density $J_p$ and electron current density $J_n$ in the quasi-neutral layer.

- (a) Find the hole densities at both ends of the layer under forward bias. (4 marks)
- (b) Find $J_p$ when the holes both diffuse and drift. (5 marks)
- (c) Obtain $\gamma(J_n)$, its limits at low and high current, and the crossover current. (5 marks)
- (d) Evaluate $\gamma$ at $J_n=$ 20 A/cm² and check the premises on the field. (6 marks)

## Premises and conventions

The coordinate $x$ runs from the depletion edge, $x=0$, to the ohmic contact, $x=L$. Currents and fields are positive along $+x$, and forward bias means $V>0$. Here $qV$ is the electron quasi-Fermi level at $x=0$ minus the Fermi level of the metal, so $V$ excludes the voltage drop in the quasi-neutral layer. Energies such as $\phi_B$ are in eV, and $q>0$ is the elementary charge.

1. The state is steady, and carriers obey Boltzmann statistics and the Einstein relations $D_{n,p}=\mu_{n,p}kT/q$.
2. Electrons cross the barrier by thermionic emission, with constant $\phi_B$ and effective Richardson constant $A^*$.
3. The hole quasi-Fermi level is flat from the metal to $x=0$.
4. Recombination in the quasi-neutral layer is neglected, so $J_p$ and $J_n$ do not depend on $x$. This is the meaning of "short".
5. The ohmic contact holds the hole density at its equilibrium value.
6. Injection is low: the electron density is set to $N_D$, and electron diffusion in the layer is neglected against electron drift. $L$ and the mobilities are constant.

## Solution

### (a) Boundary values

Thermionic emission gives
$$J_n=J_{n0}\left(e^{qV/kT}-1\right),\qquad J_{n0}=A^*T^2e^{-\phi_B/kT}.$$
Hence $e^{qV/kT}=1+J_n/J_{n0}$.

At $x=0$ the quasi-Fermi levels are separated by $qV$, by premise 3. Boltzmann statistics then give $n(0)\,p(0)=n_i^2e^{qV/kT}$. With $n(0)=N_D$ and the equilibrium hole density $p_0=n_i^2/N_D$,
$$p(0)=p_0\left(1+\frac{J_n}{J_{n0}}\right),\qquad p(L)=p_0 .$$

### (b) Hole current

By premise 6 the majority current fixes a uniform field,
$$E=\frac{J_n}{q\mu_nN_D}.$$
Under forward bias $E>0$, so the field drives holes from the barrier towards the ohmic contact. The hole current is
$$J_p=q\mu_pEp-qD_p\frac{dp}{dx}.$$
Set $a=\mu_pE/D_p=qE/kT$ and divide by $-qD_p$:
$$\frac{dp}{dx}-ap=-\frac{J_p}{qD_p}.$$
Multiplication by $e^{-ax}$ turns the left side into a derivative:
$$\frac{d}{dx}\left(p\,e^{-ax}\right)=-\frac{J_p}{qD_p}e^{-ax}.$$
Since $J_p$ is constant, integration from $0$ to $L$ gives
$$p(L)e^{-aL}-p(0)=-\frac{J_p}{qD_p}\,\frac{1-e^{-aL}}{a},$$
and therefore
$$J_p=qD_pa\,\frac{p(0)-p(L)e^{-aL}}{1-e^{-aL}} .$$

Inserting the boundary values from (a), the numerator is $p_0(1-e^{-aL})+p_0J_n/J_{n0}$, so
$$J_p=qD_pa\,p_0\left[1+\frac{J_n/J_{n0}}{1-e^{-aL}}\right].$$
The first term is the drift of the equilibrium holes, and the second comes from the injected holes.

### (c) Injection ratio

Write $u=aL$. With the field found above,
$$u=\frac{qEL}{kT}=\frac{J_n}{J_c},\qquad J_c=\frac{\mu_nkTN_D}{L}.$$
The prefactor of $J_p$, divided by $J_n$, becomes
$$\frac{qD_pa\,p_0}{J_n}=\frac{\mu_pkT}{J_n}\,\frac{J_n}{\mu_nN_DkT}\,\frac{n_i^2}{N_D}=\frac{\mu_p}{\mu_n}\left(\frac{n_i}{N_D}\right)^2 .$$
Hence
$$\gamma=\frac{\mu_p}{\mu_n}\left(\frac{n_i}{N_D}\right)^2\left[1+\frac{J_n/J_{n0}}{1-e^{-J_n/J_c}}\right].$$

Define
$$\gamma_0=\frac{qD_pn_i^2}{N_DLJ_{n0}}=\frac{\mu_p}{\mu_n}\left(\frac{n_i}{N_D}\right)^2\frac{J_c}{J_{n0}} .$$
The same result then reads
$$\boxed{\gamma=\gamma_0\left[\frac{u}{1-e^{-u}}+\frac{J_{n0}}{J_c}\right],\qquad u=\frac{J_n}{J_c}}$$

**Low current.** As $u\to0$, $1-e^{-u}\to u$, so $\gamma\to\gamma_0(1+J_{n0}/J_c)$. For $J_{n0}\ll J_c$ this is
$$\gamma\simeq\gamma_0=\frac{qD_pn_i^2}{N_DLJ_{n0}},$$
which is independent of current.

**High current.** The identity
$$\frac{u}{1-e^{-u}}=u+\frac{u}{e^u-1}$$
has a last term that vanishes as $u\to\infty$. For $J_n\gg J_c$ and $J_n\gg J_{n0}$,
$$\gamma\simeq\gamma_0\frac{J_n}{J_c}=\frac{\mu_p}{\mu_n}\left(\frac{n_i}{N_D}\right)^2\frac{J_n}{J_{n0}},$$
which is linear in current and independent of $L$.

**Crossover.** The two asymptotes $\gamma_0$ and $\gamma_0J_n/J_c$ meet at $J_n=J_c=\mu_nkTN_D/L$. There $qEL=kT$: the voltage drop across the layer equals the thermal voltage. At this point, for $J_{n0}\ll J_c$, the full expression gives $\gamma/\gamma_0=1/(1-e^{-1})=$ 1.58.

### (d) Numerical illustration

The compiled band gap of silicon at 300 K is $E_g=$ 1.12 eV (Wing 2021). The remaining parameters are assumed for a model diode:

| Assumed parameter | Value |
|---|---|
| Conduction-band effective density of states $N_C$ | 3 × 10¹⁹ cm⁻³ |
| Valence-band effective density of states $N_V$ | 2 × 10¹⁹ cm⁻³ |
| Electron mobility $\mu_n$ | 1400 cm²/(V s) |
| Hole mobility $\mu_p$ | 450 cm²/(V s) |
| Effective Richardson constant $A^*$ | 110 A/(cm² K²) |
| Quasi-neutral length $L$ | 20 µm |

The intrinsic density follows from
$$n_i=\sqrt{N_CN_V}\,e^{-E_g/2kT}=\text{9.58 × 10⁹ cm}^{-3}.$$
The formulas of (a) to (c) then give:

- equilibrium hole density $p_0=$ 9.18 × 10⁴ cm⁻³;
- emission prefactor $J_{n0}=$ 3.60 × 10⁻⁷ A/cm²;
- crossover current $J_c=$ 2.90 A/cm²;
- low-current ratio $\gamma_0=$ 2.38 × 10⁻⁴.

Since $J_{n0}/J_c=$ 1.24 × 10⁻⁷, the equilibrium-hole term is dropped in the low-current limit. At $J_n=$ 20 A/cm² the reduced current is $u=$ 6.90, and the full expression yields
$$\boxed{\gamma=\text{0.00164}}$$
The high-current asymptote gives 0.00164. The field has raised the injection ratio by a factor of 6.91 over its low-current value.

**Check of low injection.** The hole density at the depletion edge is $p(0)=$ 5.10 × 10¹² cm⁻³, which is 0.00510 of $N_D$.

**Check of the neglected electron diffusion.** Differentiating the hole equation of (b) gives $p''=ap'$, so $p'\propto e^{ax}$. Its integral over the layer must equal $p(L)-p(0)$, which fixes
$$\frac{dp}{dx}=-a\,\frac{p(0)-p(L)}{e^{aL}-1}\,e^{ax}.$$
The magnitude is largest at $x=L$. Quasi-neutrality makes the electron gradient equal to the hole gradient. Since $qD_na=J_n/N_D$, the largest electron diffusion current relative to $J_n$ is
$$\delta=\frac{qD_n|p'(L)|}{J_n}=\frac{p(0)-p(L)}{N_D(1-e^{-u})}=\text{0.00511} .$$
Both ratios are below one hundredth, in agreement with premise 6.

**Check of the barrier.** The junction voltage is $V=(kT/q)\ln(1+J_n/J_{n0})=$ 0.461 V. The conduction-band edge lies $\phi_B$ above the metal Fermi level at the interface, and $qV+kT\ln(N_C/N_D)$ above it at $x=0$. The remaining band bending is therefore
$$\phi_B-qV-kT\ln\frac{N_C}{N_D}=\text{0.0725 eV}.$$
It is positive and larger than $2kT$, so a barrier remains between the quasi-neutral layer and the metal at this current.